# Why fast gate switching suppresses charge capture through a metastable state

A bias-instability calculation for a switching gate must settle how the waveform enters the trap rates. The cheap choice is to take the capture rate found at constant stress bias, multiply it by the duty factor, and step over millions of cycles at once. For a trap that captures directly, and only while the gate is high, this is sound. For a trap that captures through a metastable state it can overstate the capture rate by more than an order of magnitude. The choice depends on how long the metastable state lives compared with the two phases of the gate cycle.

## What is being compared

The gate is high (stress) for a time \(t_H=DT\) and low for \(t_L=(1-D)T\), where \(T=1/f\) is the period and \(D\) the duty factor. Angle brackets denote an average over one period. Rates are in 1/s and follow the gate bias without delay. "Capture" means the first arrival in the stable charged state; emission from that state is a separate matter.

A direct trap goes from neutral to charged at rate \(c(t)\). The probability \(S\) that it has not yet captured obeys \(dS/dt=-c(t)S\), so after \(N\) whole cycles

\[
S(NT)=\exp\left(-\int_0^{NT}c\,dt\right)=e^{-\langle c\rangle NT}.
\]

The frequency has dropped out, with no assumption about how fast the gate switches. An uncaptured direct trap has one condition only, so it keeps no record of earlier bias.

The indirect trap has a neutral state 1, a metastable charged state M and a stable charged state 2. It goes from 1 to M at rate \(a(t)\), returns at rate \(b(t)\), and passes from M to 2 at rate \(r\). The last step is a thermal rearrangement of the atoms, exchanges no charge with the channel, and is taken as independent of bias. The chance of capture per unit time is now \(r\) times the probability that an uncaptured trap is in M. That probability depends on what the gate did during roughly the last lifetime of M, and this memory brings in the frequency.

## The capture rate for any waveform

Let \(s=b+r\) be the total rate of leaving M, and let \(q(t)\) be the probability that a trap in M at time \(t\) reaches 2 before it returns to 1. During a short time \(dt\) it reaches 2 with probability \(r\,dt\), returns with probability \(b\,dt\), and otherwise stays:

\[
q(t)=r\,dt+(1-s\,dt)\,q(t+dt)
\quad\Rightarrow\quad
\frac{dq}{dt}=s(t)\,q-r .
\]

A returned trap may enter M again, but that counts as a new attempt. The solution needed is the periodic one.

If \(a\ll s\) throughout the cycle, an uncaptured trap is nearly always in state 1. Attempts then start at rate \(a(t)\), and each succeeds with probability \(q(t)\). The capture rate per unit time, averaged over a cycle, is

\[
k=\langle a\,q\rangle .
\]

Two limits follow for any periodic waveform. If the gate changes slowly compared with \(1/s\), the derivative is negligible and \(q=r/s\) at each moment:

\[
k_{\rm slow}=\left\langle\frac{a\,r}{b+r}\right\rangle .
\]

If the period is short compared with \(1/s\), \(q\) hardly changes within a cycle. Averaging its equation over a period removes the derivative, because \(q\) is periodic, and leaves \(0=q\langle s\rangle-r\). Hence

\[
k_{\rm fast}=\frac{\langle a\rangle\,r}{\langle b\rangle+r}.
\]

So the indirect trap also depends on duty averages when switching is fast enough, but on averages of the elementary rates. The average of \(ar/(b+r)\) is a different number. High-frequency switching therefore takes capture to a finite plateau, which can lie below or above the slow one, and does not abolish it as long as \(\langle b\rangle\) is finite.

## The square wave, solved in full

Write \(q_i=r/s_i\), \(x_i=s_it_i\) and \(E_i=e^{-x_i}\), with \(i=H,L\). Let \(y\) be the value of \(q\) at the end of the high phase and \(z\) its value at the end of the low phase. With time \(t\) counted from the start of the high phase and \(u\) from the start of the low phase,

\[
q=q_H+(y-q_H)e^{-s_H(t_H-t)},\qquad
q=q_L+(z-q_L)e^{-s_L(t_L-u)} .
\]

Each satisfies \(dq/dt=s_i(q-q_i)=s_iq-r\). The probability is continuous at the switches, so setting \(t=0\) and \(u=0\) gives

\[
z=q_H+(y-q_H)E_H,\qquad y=q_L+(z-q_L)E_L .
\]

Inserting the first into the second,

\[
y(1-E_HE_L)=q_L(1-E_L)+q_HE_L(1-E_H).
\]

Subtract \(q_H(1-E_HE_L)\) from both sides. The terms in \(q_H\) on the right combine to \(E_L-E_HE_L-1+E_HE_L=-(1-E_L)\), so

\[
y-q_H=-(q_H-q_L)\frac{1-E_L}{1-E_HE_L}.
\]

Exchanging the labels H and L gives the other amplitude:

\[
z-q_L=+(q_H-q_L)\frac{1-E_H}{1-E_HE_L}.
\]

The exponentials integrate over their phases to \((1-E_H)/s_H\) and \((1-E_L)/s_L\). Multiplying by \(a_H\) and \(a_L\), adding, and dividing by \(T\) yields

\[
k=Da_Hq_H+(1-D)a_Lq_L-(q_H-q_L)\left(\frac{a_H}{s_H}-\frac{a_L}{s_L}\right)\frac{\Gamma}{T},
\]

\[
\Gamma=\frac{(1-E_H)(1-E_L)}{1-E_HE_L}
=\frac{2}{\coth(x_H/2)+\coth(x_L/2)} .
\]

The second form of \(\Gamma\) follows from \(1-e^{-x}=2e^{-x/2}\sinh(x/2)\) and the addition formula for \(\sinh\).

The first two terms of \(k\) are the slow plateau. All frequency dependence sits in \(\Gamma/T\), whose denominator contains terms of the form \(T\coth(\alpha T)\) with \(\alpha>0\). With \(v=\alpha T\), the derivative of such a term with respect to \(T\) is

\[
\coth v-\frac{v}{\sinh^2v}=\frac{\sinh 2v-2v}{2\sinh^2 v}>0 ,
\]

so \(\Gamma/T\) rises steadily with frequency. Capture falls with frequency if the product multiplying it is positive, that is, if

\[
(s_L-s_H)\left(\frac{a_H}{s_H}-\frac{a_L}{s_L}\right)>0 .
\]

This holds when the low phase both raises \(b\) and lowers \(a\).

As a check, for \(T\to0\) one has \(\coth(x/2)\to2/x\) and \(\Gamma/T\to D(1-D)s_Hs_L/\langle s\rangle\). Since \((q_H-q_L)s_Hs_L=r(s_L-s_H)\), the coefficient of \(ra_H/s_H\) becomes

\[
D\,\frac{\langle s\rangle-(1-D)(s_L-s_H)}{\langle s\rangle}=\frac{Ds_H}{\langle s\rangle},
\]

and that of \(ra_L/s_L\) becomes \((1-D)s_L/\langle s\rangle\) in the same way. Their sum is \(r\langle a\rangle/\langle s\rangle\), the fast plateau found before.

## Why the high phase must be long enough

The mechanism is plainest when the low phase empties M completely and starts no new attempts: \(b_L\to\infty\), \(a_L=0\). Then \(q_L=0\), \(\coth(x_L/2)=1\) and \(\Gamma=1-e^{-x_H}\), so

\[
k=Da_Hq_H\left[1-\frac{1-e^{-x_H}}{x_H}\right].
\]

For a short high phase the bracket tends to \(x_H/2\), and with \(q_Hs_H=r\)

\[
k\simeq\frac{D\,a_H\,r\,t_H}{2}=\frac{D^2a_Hr}{2f}.
\]

A trap must enter M and go on to 2 within the same high phase. An entry at a random moment leaves on average \(t_H/2\) for the second step, which then succeeds with probability \(rt_H/2\). Doubling the frequency at fixed duty leaves the total stress time and the number of entries unchanged, but halves the chance that each entry is completed.

With finite \(b_L\) this \(1/f\) fall ends, because a trap still in M when the gate goes low can reach 2 before it returns. While the low phase is long enough to empty M, this adds \(q_L=r/s_L\) to the success probability \(rt_H/2\), and the two are equal at \(s_Lt_H=2\). That point lies inside this regime only at small duty; at \(D=0.5\) it has \(s_Lt_L=2\), M is not emptied, and in the example below the sum is 12 % under the exact value. At still higher frequency, with both phases short compared with the lifetime of M, a trap in M lives through many switches and sees the average return rate. That is the fast plateau.

Three controls identify the cause. Each sets \(a_L=0\), keeps \(a_H\) and \(b_H\) at the example's values below, and compares the exact capture rate at 100 MHz with that at 100 Hz.

- With \(b_L=b_H\), \(q\) is constant and the frequency should not matter; the ratio is 1.00.
- With \(b_L=b_H/100\), the low phase protects M. Switching now helps capture, and the ratio is 1.43.
- With \(r=1000\,b_L\), M is a brief stop on a practically certain path, and the ratio is again 1.00.

A metastable state is therefore not sufficient for suppression. When the low phase starts no attempts, M must be emptied faster in that phase, at a rate that competes with \(r\). With \(a_L>0\) the sign condition above can also be met with \(s_L<s_H\), provided \(a_L/s_L>a_H/s_H\).

## How large: a hole trap under hafnium oxide

Take a p-channel stack at 398 K with 0.8 nm of SiO2 and 2 nm of HfO2, an equivalent oxide thickness of 1.19 nm. The trap lies in the SiO2, 0.6 nm from the channel. The SiO2 field magnitude switches between 8 and 1 MV/cm with \(D=0.5\).

Let \(\Delta\) be the energy of charged M relative to the neutral trap plus a hole at the band edge. The field lowers it by 0.1 eV per nm and MV/cm:

\[
\Delta_H=0.65-0.1(0.6)(8)=0.17\ {\rm eV},\qquad \Delta_L=0.59\ {\rm eV}.
\]

For classical nonradiative multiphonon transitions with equal parabolas and relaxation energy \(\lambda=1.6\) eV,

\[
a=\nu\frac{p}{N_v}e^{-(\lambda+\Delta)^2/4\lambda k_BT_0},\qquad
b=\nu e^{-(\lambda-\Delta)^2/4\lambda k_BT_0}.
\]

Here \(T_0\) is the temperature, \(k_BT_0=0.0343\) eV and \(\nu=10^9\) s\(^{-1}\). The hole density \(p\) over the effective band density of states \(N_v\) is 1 in the high phase and \(10^{-3}\) in the low phase. The two exponents differ by \(\Delta/k_BT_0\), as detailed balance requires. For \(|\Delta|<\lambda\), a bias that lowers \(\Delta\) raises \(a\) and lowers \(b\), so this model gives suppression.

The barriers for \(a_H\), \(b_H\) and \(b_L\) are \(1.77^2/6.4=0.49\), \(1.43^2/6.4=0.32\) and \(1.01^2/6.4=0.16\) eV. They give \(a_H=633\), \(b_H=9.0\times10^4\) and \(b_L=9.6\times10^6\) s\(^{-1}\), while \(a_L\) is negligible. With an attempt rate of \(10^{13}\) s\(^{-1}\) and a barrier of 0.65 eV, \(r=5.9\times10^4\) s\(^{-1}\). Then \(s_H=1.49\times10^5\) s\(^{-1}\), \(\langle s\rangle=4.90\times10^6\) s\(^{-1}\), and

\[
k_{\rm slow}=0.5(633)(0.395)=125\ {\rm s^{-1}},\qquad
k_{\rm fast}=0.5(633)(0.0120)=3.8\ {\rm s^{-1}} .
\]

The mean capture time rises from 8 ms to 0.26 s. The suppression factor is \(\langle s\rangle/s_H=33\).

The table gives the probability of capture after 10 ms of switching, starting in state 1.

| Frequency | \(k\) (s\(^{-1}\)) | Captured |
|---|---|---|
| 1 kHz | 123 | 0.71 |
| 10 kHz | 109 | 0.66 |
| 100 kHz | 38 | 0.32 |
| 1 MHz | 6.5 | 0.063 |
| 100 MHz | 3.8 | 0.037 |

A direct trap with the same capture rate at constant high bias, and none in the low phase, has 0.71 at every frequency in the table. The difference is one of timing: after 1 s the indirect trap is captured with probability 1.00 at 1 kHz and 0.98 on the fast plateau.

Capture reaches half its slow value at 48 kHz, where \(s_Ht_H=1.55\). The complete-reset formula gives a factor of 0.49 there, so the loss is set almost entirely by the high phase being too short. The steepest logarithmic slope is about \(-0.8\), not \(-1\). At \(D=0.5\) a clean \(1/f\) law needs \(s_Ht_H\ll1\) and \(s_Lt_L\gg1\) together, and with \(s_L/s_H\approx65\) the window between them is too narrow.

These rates were compared with the exact decay per cycle, which does not assume that M is rarely occupied. Over 25 frequencies from 100 Hz to 100 MHz the largest difference is 0.26 % of the exact rate, in keeping with \(a_H/s_H=0.4\) %.

## Standing of the example beside real stacks

The layer thicknesses and temperature are in the range used for high-k reliability work. The 8 MV/cm field represents accelerated stress and is high for normal operation; it is about 0.6 of a rough breakdown field of 13 MV/cm. The trap energies and prefactors are plausible choices, not measurements of an identified defect. The assumption that real amorphous oxides break most plainly is that of a single set of trap parameters. Changing only the M-to-2 barrier by 0.1 eV multiplies or divides \(r\) by \(e^{0.1/0.0343}\approx18\). Through \((\langle b\rangle+r)/(b_H+r)\), the suppression becomes about 5 for the lower barrier and 52 for the higher one. A device with many traps would thus sum many curves with different corners, and its total shift need not show the corner of any one trap.

Other omissions, each changed alone at this temperature, move the factor of 33 as follows:

- Band degeneracy, estimated for a bulk parabolic band at the assumed \(p/N_v=1\), reduces \(b_H\) and gives 40 if capture is taken as independent of the hole energy. That density is low for the field: by Gauss's law 8 MV/cm in SiO2 needs \(1.7\times10^{13}\) charges per cm\(^2\) in the silicon, so a real hole layer is degenerate and quantised. Rough parabolic-band estimates for such a layer give 50 to 80 with the band-edge rates above, whose ceiling is about 83, reached for \(b_H\to0\). The subband energy also rises with field by some tenths of an eV, which adds to the swing of \(\Delta\) and can raise the slow plateau by orders of magnitude. The levels and hole densities above are chosen parameters, not the result of a channel calculation.
- The rates use the band edge only. Integrating the same line shape over a bulk parabolic band raises \(b_L/b_H\) from 107 to 167 and gives 42 to 70 without degeneracy, depending on whether \(b_L\), \(b_H\) or \(\nu\) is held fixed. For a degenerate two-dimensional layer with in-plane masses of 0.3 to 0.8 electron masses it gives about 50 to 140.
- A bias dependence of \(r\): a dipole change of 0.5 e·Å between M and the barrier top shifts the barrier by 0.035 eV over the 7 MV/cm swing, changes \(r\) by a factor of 2.8, and gives 18 to 48, depending on the sign and on which phase keeps the value of \(r\) used above.
- The field dependence of hole tunnelling, for a 4.5 eV barrier and a mass of 0.4 electron masses, gives 27 if \(\nu\) keeps its value in the high phase and 29 if it keeps it in the low phase.
- Nuclear tunnelling with a single 0.05 eV phonon gives 34, and raises the slow plateau from 125 to 149 s\(^{-1}\).
- Gate edges of 50 ns at 1 MHz lower \(k\) by about 4 to 5 %, depending on whether the hole density follows the ramp linearly or logarithmically.

Temperature matters more. At 300 K, with fields and energies fixed, the classical rates give a suppression of about 240 (about 180 with the 0.05 eV phonon), but the slow plateau is only 0.08 s\(^{-1}\). Cooling widens the ratio \(b_L/b_H\), because the two barriers differ by 0.16 eV. It also reduces \(r/b_H\), because the barrier for \(r\) is the higher one.

The model leaves out the second, neutral metastable state through which such defects may recover. It also leaves out any direct path from 1 to 2. A direct path of rate \(d(t)\) would add \(\langle d\rangle\) to \(k\) while M is rarely occupied, because nearly all uncaptured traps are in state 1. It would set a floor that switching cannot lower.

## Falling trapped charge does not prove a metastable state

Frequency independence of direct capture does not extend to the occupancy \(p_c\) of a two-state trap that also emits at rate \(e(t)\). Its equation is

\[
\frac{dp_c}{dt}=c-(c+e)p_c .
\]

The difference between any solution and the periodic one decays by \(e^{-\langle c+e\rangle T}\) per cycle, at any frequency. The periodic solution itself does change. Under slow switching \(p_c\) follows \(c/(c+e)\), with mean \(\langle c/(c+e)\rangle\). Under fast switching it is nearly constant, and averaging the equation gives \(\langle c\rangle/\langle c+e\rangle\).

For \(c_H=400\), \(e_H=40\), \(c_L=0\) and \(e_L=4000\) s\(^{-1}\) at \(D=0.5\), the mean occupancy falls from 0.45 to \(200/2220=0.09\). There is no intermediate state in this trap. The trend depends on when the charge is read: at the end of the low phase the occupancy rises with frequency, from 0 to 0.09.

Early uptake separates the two cases. Start from empty traps and keep the total time, a whole number of cycles, short compared with the inverse of the largest \(c+e\). Emission then has no time to act, and a two-state trap fills as \(\langle c\rangle t\) at each frequency. If uptake at fixed duty, bias levels and total time still falls with frequency, direct capture with bias-following rates does not explain it. The test excludes only rival traps whose rates are slower than the window, and in a real oxide the fastest emission rate is seldom known. The window must also stay longer than the lifetime of M: for a total time short against \(1/s_L\), the charge of the indirect trap sits in M and is nearly independent of frequency too. In the example of the hole trap, return from 2 is no rival explanation: for a stable state 0.6 eV below M, its rate to M is \(1.5\times10^{-3}\) s\(^{-1}\), about 0.04 % of the fast capture rate. This rests on the chosen depth and on leaving out the path through the neutral metastable state: at 0.3 eV the rate would be 9 s\(^{-1}\), above the fast capture rate.

## What to do in a calculation

Compute \(s_Ht_H\) and \(s_Lt_L\) for each class of trap before choosing a time step.

If both are large, and the cross products \(s_Lt_H\) and \(s_Ht_L\) are large as well, weight the constant-bias capture rate of each phase by its share of the period. The cross products matter because, with \(\Gamma\to1\), the high-phase term changes by the relative amount \(1/(s_Lt_H)-1/(s_Ht_H)\), and the low-phase term likewise with the labels exchanged. At small duty with \(s_L<s_H\), traps left in M at the end of a short high phase finish during the low phase and can outnumber those captured within it. If \(a_L\) is negligible, the weighted rate is the high-phase rate times the duty factor. For \(a_L=0\) and \(s_L\gg s_H\) the relative loss is then about \(1/(s_Ht_H)\), since \(\Gamma\to1\). In the example at 1 kHz this is \(1/74\), or 1.3 %.

If both are small, average \(a\) and \(b\) separately and solve the three-state model with those averages. Averaging a precomputed rate \(ar/(b+r)\) would return the slow plateau, here 33 times too high.

In between, use the square-wave formula if \(a\ll s\). If M can fill appreciably, collect the uncaptured probabilities of states 1 and M in a column vector and use

\[
L_i=\begin{pmatrix}-a_i&b_i\\a_i&-(b_i+r)\end{pmatrix},\qquad
P=e^{L_Lt_L}e^{L_Ht_H}.
\]

The high phase acts first and therefore stands on the right. \(P^N\) carries the trap over \(N\) cycles without resolving them one by one, and the probability missing from the vector is the fraction that has reached 2 at least once. It equals the occupancy of 2 only while emission from 2 is negligible: with the stable state 0.3 eV below M, the example trap after 1 s at 10 MHz has an occupancy of 0.29, not 0.98. In that case state 2 and its return rate belong in a three-by-three matrix. The cost is two small matrix exponentials per trap and waveform, so there is little reason to guess which limit applies. The numerical output gives the remaining inputs and intermediate values.

## Table of computed values

```
temperature 398 K, kT 0.0343 eV, duty D 0.5
SiO2 0.8 nm (eps 3.9), HfO2 2.0 nm (eps 20.0), EOT 1.19 nm
trap depth 0.6 nm, SiO2 field high/low 8.0/1.0 MV/cm
voltage over stack high/low 0.952/0.119 V
relaxation energy 1.6 eV, level at zero field 0.65 eV
level high/low 0.170/0.590 eV
prefactor 1e+09 1/s, attempt 1e+13 1/s, M-2 barrier 0.65 eV
hole density over band density, high/low 1.0/0.001
a high 633.0 1/s, a low 3.24e-04 1/s
b high 8.996e+04 1/s, b low 9.587e+06 1/s, r 5.878e+04 1/s
s high 1.487e+05 1/s, s low 9.646e+06 1/s, mean s 4.897e+06 1/s
q high 0.3952, q low 0.00609, q fast 0.01200
constant-bias capture rate 249.5 1/s, time 4.01 ms
slow plateau 125.07 1/s, time 8.00 ms
fast plateau 3.799 1/s, time 263.3 ms
suppression slow/fast 32.9
half-suppression frequency 47.9 kHz, s_H t_H there 1.55
steepest slope d ln k / d ln f -0.80
f (Hz), k formula (1/s), k exact (1/s), captured after 10 ms
  1e+03  123.410  123.096  0.7080
  1e+04  108.518  108.268  0.6613
  1e+05  38.197  38.165  0.3173
  1e+06  6.465  6.464  0.0626
  1e+07  3.835  3.834  0.0376
  1e+08  3.799  3.799  0.0373
direct trap, same constant-bias rate: captured 0.7128 at all f
two-state occupancy example: cH 400, eH 40, cL 0, eL 4000 1/s
  mean occupancy slow 0.453, fast 0.090
  envelope rate at all f 2220 1/s
controls (a low = 0), k at 100 MHz over k at 100 Hz:
  b low = b high: 1.001
  b low = b high/100: 1.426
  r = 1000 b low: 1.000
neglected effects:
  finite M population: largest error of k 0.26 %
  degeneracy: eta 0.349, suppression 40.0
  hole tunnelling (barrier 4.5 eV, mass 0.4 m_e):
    low/high prefactor 0.822, suppression 27.2
  nuclear tunnelling, phonon 0.05 eV: a high x 1.69, b high x 1.69
    b low x 1.47, slow plateau 149 1/s, suppression 34.0
  50 ns gate edges at 1 MHz change k by -3.8 %
  return from 2 to M (0.6 eV below M) 1.48e-03 1/s
    over fast capture rate 3.9e-04
  at 300 K: slow plateau 0.082 1/s, suppression 238.7
  high field over rough breakdown field 13 MV/cm: 0.62
```
